# Atomic Polar Tensors and Born Charges: Sum Rules and a Two-Band Chain: a numerical check

```python
"""Atomic polar tensors (APT) and Born charges, Hartree atomic units.
Tests: (1) RHF/6-31G H2O, H3O+: translational and rotational sum rules, APT as
mixed energy derivative, failure in a frozen basis; (2) plane-wave 1D crystal:
acoustic sum rule from Wilson loops; (3) two-band chain: elliptic-integral
formula against Wilson loop, sum over states, quadrature and an open chain."""
import numpy as np
from scipy.special import ellipk, ellipe
from scipy.integrate import quad
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, lib
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
fmt = lambda v: " ".join(f"{x:8.4f}" for x in v)

# ---------- 1. molecules ----------
def rhf(sym, R, Q, field=np.zeros(3), frozen_shift=None, dm0=None):
    mol = gto.M(atom=[(s, tuple(r)) for s, r in zip(sym, R)], unit="Bohr",
                basis="6-31g", charge=Q, verbose=0)
    Z, r_ao, Rn = mol.atom_charges(), mol.intor("int1e_r"), R
    if frozen_shift is None:
        h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    else:  # nuclei move, basis functions stay
        Rn, h = R + frozen_shift, mol.intor("int1e_kin")
        for z, r in zip(Z, Rn):
            with mol.with_rinv_origin(r):
                h = h - z * mol.intor("int1e_rinv")
    h = h + np.einsum("x,xij->ij", field, r_ao)
    mf = scf.RHF(mol)
    mf.get_hcore = lambda *args: h
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-8, 200
    e = mf.kernel(dm0=dm0)
    assert mf.converged
    dm = mf.make_rdm1()
    return e - field @ (Z @ Rn), Z @ Rn - np.einsum("xij,ji->x", r_ao, dm), dm, mol

def moved(R, A, b, h):
    Rn = R.copy(); Rn[A, b] += h
    return Rn

ang = 2 * np.pi * np.arange(3) / 3
molecules = {
    "H2O": (["O", "H", "H"], np.array([[0, 0, 0], [0, 1.43, 1.11], [0, -1.43, 1.11]]), 0),
    "H3O+": (["O", "H", "H", "H"], np.array([[0, 0, 0.0]] + [
        [1.77 * np.cos(p), 1.77 * np.sin(p), 0.55] for p in ang]), 1)}
print("H2O input (bohr): O origin, H (0, +-1.43, 1.11)")
print("H3O+ input (bohr): O origin, H at radius 1.77, z = 0.55")
for name, (sym, R, Q) in molecules.items():
    _, mu, dm, mol = rhf(sym, R, Q)
    h = 1e-3
    P = np.zeros((len(sym), 3, 3))
    for A in range(len(sym)):
        for b in range(3):
            P[A, :, b] = (rhf(sym, moved(R, A, b, h), Q, dm0=dm)[1]
                          - rhf(sym, moved(R, A, b, -h), Q, dm0=dm)[1]) / (2 * h)
    err_t = abs(P.sum(0) - Q * np.eye(3)).max()
    err_r = max(abs(sum(P[A] @ np.cross(w, R[A]) for A in range(len(sym)))
                    - np.cross(w, mu)).max() for w in np.eye(3))
    assert err_t < 1e-4 and err_r < 2e-4  # finite-difference and SCF noise
    pop = np.diag(dm @ mol.intor("int1e_ovlp"))
    mull = [z - pop[s[2]:s[3]].sum() for z, s in zip(mol.atom_charges(), mol.aoslice_by_atom())]
    print(f"{name} dipole (e bohr): {fmt(mu)}")
    print(f"{name} APT diag O (e): {fmt(np.diag(P[0]))}")
    print(f"{name} APT diag sum over atoms (e): {fmt(np.diag(P.sum(0)))}")
    print(f"{name} GAPT charges (e): {fmt(np.trace(P, axis1=1, axis2=2) / 3)}")
    print(f"{name} Mulliken charges (e): {fmt(mull)}")
    print(f"{name} max error transl./rot. rule: {err_t:.1e} e, {err_r:.1e} e bohr")
    if name == "H2O":
        for a_ in range(3):
            print(f"H2O APT H1 row {'xyz'[a_]} (e): {fmt(P[1, a_])}")
        hR, hF, ez = 2e-3, 1e-3, np.array([0, 0, 1.0])
        mixed = -sum(i * j * rhf(sym, moved(R, 0, 2, i * hR), Q, field=j * hF * ez, dm0=dm)[0]
                     for i in (1, -1) for j in (1, -1)) / (4 * hR * hF)
        assert abs(mixed - P[0, 2, 2]) < 2e-4
        print(f"H2O O zz: dmu/dR = {P[0,2,2]:.5f} e, -d2E/dFdR = {mixed:.5f} e")
        frozen = (rhf(sym, R, Q, frozen_shift=h * ez, dm0=dm)[1][2]
                  - rhf(sym, R, Q, frozen_shift=-h * ez, dm0=dm)[1][2]) / (2 * h)
        assert abs(frozen - Q) > 0.1
        print(f"H2O frozen basis, sum of zz elements = {frozen:.4f} e (rule demands 0)")

# ---------- 2. plane-wave crystal, two Gaussian wells per cell ----------
L, depth, sig = 8.0, (0.6, 1.0), 0.8
def pw_loop(tau, nk=100):
    G = 2 * np.pi / L * np.arange(-15, 16)
    dG = G[:, None] - G[None, :]
    V = -sum(v * sig * np.sqrt(2 * np.pi) / L * np.exp(-dG**2 * sig**2 / 2 - 1j * dG * x)
             for v, x in zip(depth, tau))
    sol = [np.linalg.eigh(np.diag((k + G)**2 / 2) + V) for k in 2 * np.pi / L * np.arange(nk) / nk]
    c = [s[1][:, 0] for s in sol]
    c.append(np.append(c[0][1:], 0))  # u at k + 2pi/L
    gap = min(s[0][1] for s in sol) - max(s[0][0] for s in sol)
    return np.prod([np.vdot(c[i], c[i + 1]) for i in range(nk)]), gap
tau0, h = np.array([0.0, 3.6]), 1e-4
Zpw = [1 + 2 * L / (2 * np.pi) * np.angle(pw_loop(tau0 + h * e)[0] / pw_loop(tau0 - h * e)[0]) / (2 * h)
       for e in np.eye(2)]  # the k mesh leaves an error of about 2e-5 e in each charge; it cancels in the sum
gap_pw = pw_loop(tau0)[1]
assert gap_pw > 0.01 and abs(sum(Zpw)) < 1e-6
print("PW input: cell 8.0, wells at 0, 3.6, width 0.8 bohr; depths 0.6, 1.0 Ha; cores +1")
print(f"PW gap = {gap_pw:.4f} Ha, Z*A = {Zpw[0]:.5f} e, Z*B = {Zpw[1]:.5f} e")

# ---------- 3. two-band chain ----------
d, t, Delta, eta, ZA, ZB = 5.2, 0.030, 0.022, 2.0, 1.0, 1.0
a = 2 * d
hop = lambda r, eta: t * (d / r)**eta

def formula(D, eta):
    E0 = np.hypot(D, 2 * t); m, s = 4 * t * t / E0**2, D / E0
    K, E = ellipk(m), ellipe(m)
    return ZB - 1 - 2 / np.pi * s * K, -2 * eta / np.pi * (E / s - s * K)

def bloch(k, D, t1, t2, d1):
    k = np.atleast_1d(k)
    H = np.zeros((len(k), 2, 2), complex)
    H[:, 0, 0], H[:, 1, 1] = D, -D
    H[:, 0, 1] = -(t1 * np.exp(1j * k * d1) + t2 * np.exp(-1j * k * (a - d1)))
    H[:, 1, 0] = H[:, 0, 1].conj()
    return H

def loop(tau, D, eta, nk=8000):
    d1 = tau[1] - tau[0]
    k = 2 * np.pi / a * np.arange(nk) / nk
    c = np.linalg.eigh(bloch(k, D, hop(d1, eta), hop(a - d1, eta), d1))[1][:, :, 0]
    nxt = np.vstack([c[1:], c[0] * np.exp(-2j * np.pi / a * tau)])
    return np.prod((c.conj() * nxt).sum(1)), (abs(c[:, 1])**2).mean()

def born_wilson(j, D, eta, h=1e-4):
    e, tau = np.eye(2)[j], np.array([0.0, d])
    dx = -a / (2 * np.pi) * np.angle(loop(tau + h * e, D, eta)[0] / loop(tau - h * e, D, eta)[0]) / (2 * h)
    return (ZA, ZB)[j] - 2 * dx

E0 = np.hypot(Delta, 2 * t); m, s = 4 * t * t / E0**2, Delta / E0
K, E, tp = ellipk(m), ellipe(m), -eta * t / d
qB, Zdyn = formula(Delta, eta)
wB = loop(np.array([0, d]), Delta, eta)[1]
dw = (loop(np.array([0, d + 1e-3]), Delta, eta)[1] - loop(np.array([0, d - 1e-3]), Delta, eta)[1]) / 2e-3
assert abs(ZB - 2 * wB - qB) < 1e-10 and abs(dw) < 1e-9
# curvature by sum over states, then its integral
def curvature(k, e=1e-6):
    w, U = np.linalg.eigh(bloch(k, Delta, t, t, d)[0])
    Hd = (bloch(k, Delta, t + e, t - e, d) - bloch(k, Delta, t - e, t + e, d))[0] / (2 * e)
    Hk = (bloch(k + 1e-5, Delta, t, t, d) - bloch(k - 1e-5, Delta, t, t, d))[0] / 2e-5
    lo, up = U[:, 0], U[:, 1]
    return -2 * np.imag((lo.conj() @ Hd @ up) * (up.conj() @ Hk @ lo)) / (w[1] - w[0])**2
for k in (0.05, 0.17, np.pi / a):
    th = k * a / 2
    closed = -t * a * Delta * np.sin(th)**2 / (Delta**2 + 4 * t * t * np.cos(th)**2)**1.5
    assert abs(curvature(k) / closed - 1) < 1e-6
dx_ddelta = -a / (2 * np.pi * t) * (E / s - s * K)
assert abs(a / (2 * np.pi) * quad(curvature, -np.pi / a, np.pi / a)[0] / dx_ddelta - 1) < 1e-6
ZwA, ZwB = born_wilson(0, Delta, eta), born_wilson(1, Delta, eta)
assert abs(ZwB - qB - Zdyn) < 1e-4 and abs(ZwA + ZwB) < 1e-6

# open chain ABAB...AB, direct diagonalization
N = 120
x0 = d * (np.arange(N) - N / 2)
core = np.where(np.arange(N) % 2 == 0, ZA, ZB)
def chain(x, F=0.0):
    tb = hop(np.diff(x), eta)
    H = np.diag(np.where(np.arange(N) % 2 == 0, Delta, -Delta) + F * x) - np.diag(tb, 1) - np.diag(tb, -1)
    C = np.linalg.eigh(H)[1][:, :N // 2]
    D = 2 * C @ C.T
    return core - np.diag(D), 2 * np.diag(D, 1)  # site charges, twice the Coulson bond orders
h, apt, j = 1e-4, np.zeros(N), N // 2 + 1  # j is a central B site
for i in range(N):
    u = h * np.eye(N)[i]
    apt[i] = (chain(x0 + u)[0] @ (x0 + u) - chain(x0 - u)[0] @ (x0 - u)) / (2 * h)
u = h * np.eye(N)[j]
dq = (chain(x0 + u)[0] - chain(x0 - u)[0]) / (2 * h)
F = 2e-7
pp, pm = chain(x0, F)[1], chain(x0, -F)[1]
dp = ((pp[j - 1] - pp[j]) - (pm[j - 1] - pm[j])) / (2 * F)
assert abs(apt.sum()) < 1e-5 and abs(apt[j] - qB - Zdyn) < 1e-5
assert abs(dq @ x0 - Zdyn) < 1e-5 and abs(tp * dp - Zdyn) < 1e-5

eV, A0 = pc["Hartree energy in eV"][0], pc["Bohr radius"][0] * 1e10
print(f"chain input: d = {d} bohr ({d*A0:.3f} A), a = {a} bohr, eta = {eta}, ZA = ZB = 1")
print(f"t = {t} Ha ({t*eV:.3f} eV), Delta = {Delta} Ha, gap = {2*Delta} Ha ({2*Delta*eV:.3f} eV)")
print(f"t' = {tp:.6f} Ha/bohr, E0 = {E0:.6f} Ha, m = {m:.6f}, s = {s:.6f}")
print(f"K = {K:.6f}, E = {E:.6f}, sK = {s*K:.6f}, E/s = {E/s:.6f}, E/s - sK = {E/s-s*K:.6f}")
print(f"wB = {wB:.6f}, qB = {qB:.6f} e, formal charge = {ZB-2:.0f} e")
print(f"curvature at k = pi/a: {curvature(np.pi/a):.3f} bohr/Ha")
print(f"dxbar/ddelta = {dx_ddelta:.4f} bohr/Ha, dxbar/du = {wB+tp*dx_ddelta:.6f}")
print(f"Zdyn = {Zdyn:.6f} e, Z*B formula = {qB+Zdyn:.6f} e")
print(f"Wilson loop: Z*A = {ZwA:.6f} e, Z*B = {ZwB:.6f} e")
print(f"open chain N = {N}: central B APT = {apt[j]:.6f} e, sum = {apt.sum():.1e} e")
print(f"open chain end APTs (e): first {fmt(apt[:3])}")
print(f"open chain end APTs (e): last  {fmt(apt[-3:])}")
print(f"dq/du, sites j-3..j+3 (e/bohr): {fmt(dq[j-3:j+4])}")
print(f"charge flux sum x dq/du = {dq @ x0:.6f} e")
print(f"twice the Coulson bond order, p = {chain(x0)[1][j]:.6f}, d(p1-p2)/dF = {dp:.4f} 1/a.u., times t' = {tp*dp:.6f} e")
print("scan eta = 2: Delta/t, qB, Zdyn, Z*B, Wilson, small-gap, large-gap Zdyn (e)")
for r in (0.1, 0.3, 1.0, 3.0, 10.0):
    q, z = formula(r * t, eta); w = born_wilson(1, r * t, eta)
    assert abs(w / (q + z) - 1) < 1e-4  # k-mesh error ~ (dk 2t/Delta)^2
    print(fmt([r, q, z, q + z, w, -4 * eta / (np.pi * r), -2 * eta / r**2]))
assert abs(formula(1e-3 * t, eta)[1] / (-4 * eta / (np.pi * 1e-3)) - 1) < 1e-4
assert abs(formula(100 * t, eta)[1] / (-2 * eta / 1e4) - 1) < 1e-3
# in this chain eta = 1/2 takes Z*B beyond ZB - 2 at every Delta; the threshold tends to 1/2 for Delta >> t
mm = np.linspace(1e-2, 0.999, 500); ss = np.sqrt(1 - mm)
assert np.all(ellipe(mm) / ss + ss * ellipk(mm) > np.pi)
for e_ in (0.0, 0.4, 0.5, 0.6):
    w = born_wilson(1, 5 * t, e_)
    assert abs(w - sum(formula(5 * t, e_))) < 1e-6 and ((w < ZB - 2) == (e_ >= 0.5))
    print(f"Delta/t = 5, eta = {e_}: Z*B = {w:.6f} e")
print("ALL CHECKS PASSED")
```

Output:

```
H2O input (bohr): O origin, H (0, +-1.43, 1.11)
H3O+ input (bohr): O origin, H at radius 1.77, z = 0.55
H2O dipole (e bohr):  -0.0000   0.0000   1.0359
H2O APT diag O (e):  -0.9333  -0.4961  -0.3838
H2O APT diag sum over atoms (e):   0.0000  -0.0000   0.0000
H2O GAPT charges (e):  -0.6044   0.3022   0.3022
H2O Mulliken charges (e):  -0.7915   0.3957   0.3957
H2O max error transl./rot. rule: 5.9e-06 e, 7.4e-06 e bohr
H2O APT H1 row x (e):   0.4666   0.0000  -0.0000
H2O APT H1 row y (e):  -0.0000   0.2480  -0.1697
H2O APT H1 row z (e):  -0.0000  -0.0984   0.1919
H2O O zz: dmu/dR = -0.38379 e, -d2E/dFdR = -0.38379 e
H2O frozen basis, sum of zz elements = 8.0366 e (rule demands 0)
H3O+ dipole (e bohr):  -0.0000  -0.0000   0.9970
H3O+ APT diag O (e):  -0.6512  -0.6512  -0.6431
H3O+ APT diag sum over atoms (e):   1.0000   1.0000   1.0000
H3O+ GAPT charges (e):  -0.6485   0.5495   0.5495   0.5495
H3O+ Mulliken charges (e):  -0.7090   0.5697   0.5697   0.5697
H3O+ max error transl./rot. rule: 1.3e-06 e, 1.1e-06 e bohr
PW input: cell 8.0, wells at 0, 3.6, width 0.8 bohr; depths 0.6, 1.0 Ha; cores +1
PW gap = 0.2560 Ha, Z*A = 1.50564 e, Z*B = -1.50564 e
chain input: d = 5.2 bohr (2.752 A), a = 10.4 bohr, eta = 2.0, ZA = ZB = 1
t = 0.03 Ha (0.816 eV), Delta = 0.022 Ha, gap = 0.044 Ha (1.197 eV)
t' = -0.011538 Ha/bohr, E0 = 0.063906 Ha, m = 0.881489, s = 0.344255
K = 2.498465, E = 1.119579, sK = 0.860108, E/s = 3.252183, E/s - sK = 2.392075
wB = 0.773781, qB = -0.547562 e, formal charge = -1 e
curvature at k = pi/a: -644.628 bohr/Ha
dxbar/ddelta = -131.9797 bohr/Ha, dxbar/du = 2.296623
Zdyn = -3.045685 e, Z*B formula = -3.593247 e
Wilson loop: Z*A = 3.593247 e, Z*B = -3.593247 e
open chain N = 120: central B APT = -3.593247 e, sum = -1.3e-07 e
open chain end APTs (e): first   1.9431  -3.0113   3.2959
open chain end APTs (e): last   -3.2959   3.0113  -1.9431
dq/du, sites j-3..j+3 (e/bohr):   0.0161   0.0393   0.1062   0.0000  -0.1062  -0.0393  -0.0161
charge flux sum x dq/du = -3.045685 e
twice the Coulson bond order, p = 1.116751, d(p1-p2)/dF = 263.9593 1/a.u., times t' = -3.045685 e
scan eta = 2: Delta/t, qB, Zdyn, Z*B, Wilson, small-gap, large-gap Zdyn (e)
  0.1000  -0.1394 -25.3413 -25.4807 -25.4807 -25.4648 -400.0000
  0.3000  -0.3123  -8.2242  -8.5365  -8.5365  -8.4883 -44.4444
  1.0000  -0.6426  -2.0699  -2.7126  -2.7126  -2.5465  -4.0000
  3.0000  -0.9102  -0.3860  -1.2962  -1.2962  -0.8488  -0.4444
 10.0000  -0.9902  -0.0394  -1.0296  -1.0296  -0.2546  -0.0400
Delta/t = 5, eta = 0.0: Z*B = -0.963243 e
Delta/t = 5, eta = 0.4: Z*B = -0.993495 e
Delta/t = 5, eta = 0.5: Z*B = -1.001059 e
Delta/t = 5, eta = 0.6: Z*B = -1.008622 e
ALL CHECKS PASSED
```
